# Office hours: how umklapp scattering freezes out in Debye fcc and bcc crystals

## The problem

**Lecturer:** Take two model insulating crystals, one fcc and one bcc, with one atom per primitive cell. Both have an assumed atomic density $n$ = 5 × 10²² $\mathrm{cm^{-3}}$ and an assumed sound speed $v$ = 5000 m/s, shared by all three branches. The Debye model holds: the modes fill a sphere of radius $q_D$, with $\omega = vq$. Umklapp processes of three phonons are the sole way to lose crystal momentum.

- (a) Find the smallest energy of the phonon that an umklapp merger creates, and write it as $k_B\theta/b$. Here $\theta$ is the Debye temperature. Give $b$ for both lattices.
- (b) Derive how the thermal conductivity $\kappa$ depends on $T$ for $T \ll \theta$.
- (c) By what factor does $\kappa$ rise on cooling from 6 K to 5 K?
- (d) Someone plots $\ln\kappa$ against $1/T$ and reads $\theta/b$ from the slope at 5 K, ignoring any power of $T$. Which $b$ do they get for fcc?

## Part (a): the threshold

**Student:** Low-temperature phonons have small wave vectors. Why can't two small ones add up to a reciprocal lattice vector $\mathbf G$ with a suitable third?

**Lecturer:** Write both conservation laws for the merger $1+2\to3$:

$$\mathbf q_1+\mathbf q_2=\mathbf q_3+\mathbf G,\qquad q_1+q_2=q_3 .$$

The second is energy conservation divided by $\hbar v$. The triangle inequality gives

$$G=|\mathbf q_1+\mathbf q_2-\mathbf q_3|\le q_1+q_2+q_3=2q_3 .$$

Hence $q_3\ge G/2$ and $\hbar\omega_3\ge\hbar vG/2$. Equality needs $\mathbf q_1$ and $\mathbf q_2$ along $\mathbf G$ and $\mathbf q_3$ against it.

**Student:** So I need the shortest $\mathbf G$. And $\theta$?

**Lecturer:** The sphere holds one wave vector per atom, so $q_D=(6\pi^2n)^{1/3}$, and $\theta=\hbar vq_D/k_B$. Setting $\hbar vG/2=k_B\theta/b$ gives

$$b=\frac{2q_D}{G}.$$

**Student:** With cubic edge $a$, fcc has $n=4/a^3$ and bcc has $n=2/a^3$. The fcc reciprocal vectors $(2\pi/a)(h,k,l)$ have all indices even or all odd, so the shortest are the eight of type $\{111\}$. For bcc, $h+k+l$ is even, so they are the twelve of type $\{110\}$. That gives

$$b_{\rm fcc}=\frac{(24\pi^2)^{1/3}}{\sqrt3\,\pi},\qquad b_{\rm bcc}=\frac{(12\pi^2)^{1/3}}{\sqrt2\,\pi}.$$

**Lecturer:** The lattice constant has dropped out. Now the numbers, with $q_D$ = 14.4 $\mathrm{nm^{-1}}$ and $\theta$ = 548 K for both crystals:

| Quantity | fcc | bcc |
|---|---|---|
| $a$ (nm) | 0.431 | 0.342 |
| shortest $G$ ($\mathrm{nm^{-1}}$) | 25.3 | 26.0 |
| $b$ | 1.14 | 1.11 |
| $\theta/b$ (K) | 482 | 496 |
| threshold $\hbar vG/2$ (meV) | 41.6 | 42.8 |

**Student:** I object to that $b$. Two phonons share the threshold energy. Each needs about half of it, so the exponent should be halved and $b$ doubled.

**Lecturer:** Both must be present. For energies well above $k_BT$ the occupations multiply:

$$e^{-\hbar\omega_1/k_BT}\,e^{-\hbar\omega_2/k_BT}=e^{-\hbar\omega_3/k_BT}.$$

However the two share the energy $\hbar\omega_3$, the product is the same. Your halved exponent describes the chance that one given phonon meets a partner. The number of mergers per unit time also contains the chance that the first phonon is there.

**Student:** Could longer $\mathbf G$ contribute?

**Lecturer:** They would need $G/2\le q_D$. The next family is $\{200\}$ in both lattices, with $G/2=2\pi/a$. That is 14.6 $\mathrm{nm^{-1}}$ for fcc and 18.4 $\mathrm{nm^{-1}}$ for bcc, beyond $q_D$ in each case. The shortest family is thus the whole story in this model.

## Part (b): from events to conductivity

**Student:** An exponential in the event rate doesn't yet give me a conductivity. Phonons also collide without umklapp.

**Lecturer:** Those normal collisions conserve $\sum\hbar\mathbf q$. I take as a premise that the phonons keep a drifted Planck distribution with a small drift velocity $\mathbf u$:

$$n_{\mathbf q}=\frac{1}{e^{x}-1},\qquad x=\frac{\hbar\omega-\hbar\mathbf q\cdot\mathbf u}{k_BT}.$$

**Student:** Why a premise? Don't normal collisions produce it?

**Lecturer:** Not by themselves here. With $\mathbf G=0$ the conservation laws read $|\mathbf q_1+\mathbf q_2|=q_1+q_2$, which makes the three vectors parallel. Such collisions don't mix directions, so the common drift has to be put in separately.

To first order in $\mathbf u$, and with $n^0$ the Planck distribution at rest,

$$n_{\mathbf q}-n^0=n^0(1+n^0)\,\frac{\hbar\mathbf q\cdot\mathbf u}{k_BT}.$$

The heat flux is the sum of $\hbar\omega\,v\hat{\mathbf q}\,n_{\mathbf q}$ over modes per volume. Averaging over directions gives a factor $1/3$:

$$\mathbf J=\frac{v^2}{3}\,\frac{\mathbf u}{V}\sum\frac{(\hbar q)^2n^0(1+n^0)}{k_BT}=\frac{CT}{3}\,\mathbf u,$$

because the heat capacity per volume is $C=V^{-1}\sum(\hbar\omega)^2n^0(1+n^0)/(k_BT^2)$.

**Student:** What fixes $\mathbf u$?

**Lecturer:** A balance of crystal momentum. Multiply the steady Boltzmann equation, $v\hat{\mathbf q}\cdot\nabla T\,\partial n^0/\partial T=(\partial n/\partial t)_{\rm coll}$, by $\hbar\mathbf q$ and sum over modes per volume. The left side becomes $(C/3)\nabla T$. On the right, each merger changes the crystal momentum by $-\hbar\mathbf G$.

**Student:** But the reverse process gives it back.

**Lecturer:** At rest, yes, at equal rates $R$ per volume for each $\mathbf G$. With drift, use $n/(1+n)=e^{-x}$:

$$\frac{\text{forward}}{\text{backward}}=\frac{n_1n_2(1+n_3)}{(1+n_1)(1+n_2)n_3}=e^{x_3-x_1-x_2}=e^{\hbar\mathbf G\cdot\mathbf u/k_BT}.$$

The net forward rate is therefore $R\,\hbar\mathbf G\cdot\mathbf u/k_BT$ to first order. Let $Z$ be the number of shortest vectors, eight for fcc and twelve for bcc. Cubic symmetry gives $\sum_{\mathbf G}\mathbf G(\mathbf G\cdot\mathbf u)=ZG^2\mathbf u/3$, so

$$\frac C3\nabla T=-\frac{Z(\hbar G)^2R}{3k_BT}\,\mathbf u .$$

Solve for $\mathbf u$, insert it into $\mathbf J$, and compare with $\mathbf J=-\kappa\nabla T$:

$$\boxed{\kappa=\frac{k_BC^2T^2}{3Z(\hbar G)^2R}}$$

**Student:** Let me check units. The numerator is $(\mathrm{J/K})(\mathrm{J/m^3})^2$. The denominator is $(\mathrm{J\,s/m})^2\,\mathrm{m^{-3}s^{-1}}$. The quotient is $\mathrm{J/(s\,m\,K)}$, which is W/(m K). Good. Now I put $R\propto e^{-\theta/bT}$ and I'm done?

**Lecturer:** You would miss the power of $T$ in $R$. Take the event rate density as $Aq_1q_2q_3\,\delta(\omega_1+\omega_2-\omega_3)$ times the occupation factors. The constant $A$, in $\mathrm{m^6\,s^{-2}}$, is a premise of the model and includes the sums over branches:

$$R=\frac Av\int d^3q_3\,q_3\int d^3q_1\,q_1q_2\,\delta(q_3-q_1-q_2)\,n_1n_2(1+n_3).$$

Energy conservation turns the occupation factor into

$$n_1n_2(1+n_3)=\frac{e^{-\hbar\omega_3/k_BT}}{\prod_{i=1}^3\left(1-e^{-\hbar\omega_i/k_BT}\right)} .$$

For now I set the denominator to 1.

**Student:** That is suspicious. If $q_1$ is tiny, $n_1$ is huge.

**Lecturer:** Then test it at threshold, where $q_1=xG/2$ and $q_2=(1-x)G/2$. The integral over $\mathbf q_1$ weights $x$ by $x^2(1-x)^2$, as the coordinates below show. With $N=\theta/(bT)$, the two incoming phonons multiply the result by

$$30\int_0^1\frac{x^2(1-x)^2\,dx}{(1-e^{-Nx})(1-e^{-N(1-x)})}.$$

For fcc at 5 K, $N$ = 96.5 and this factor is 1.00015. The weight suppresses the region that worried you.

**Student:** And the inner integral itself?

**Lecturer:** Put $k=q_3$ and $K=|\mathbf q_3+\mathbf G|$. The points with $q_1+q_2=k$ form an ellipsoid with foci a distance $K$ apart. Use $s=q_1+q_2$ and $t=q_1-q_2$ with the azimuth $\varphi$. Then $d^3q_1=\frac18(s^2-t^2)\,ds\,dt\,d\varphi/K$ and $q_1q_2=(s^2-t^2)/4$, so

$$I=\frac{\pi}{16K}\int_{-K}^{K}(k^2-t^2)^2dt=\frac\pi8\left(k^4-\frac23k^2K^2+\frac15K^4\right).$$

At threshold $K=k$, and $I=\pi k^4/15$. There $(k^2-t^2)^2=16q_1^2q_2^2$, which is the weight I used.

**Student:** Which $\mathbf q_3$ are allowed?

**Lecturer:** The ellipsoid needs $K\le k$. Squaring $|\mathbf q_3+\mathbf G|\le q_3$ gives $-\mathbf q_3\cdot\mathbf G/G\ge G/2$. So $\mathbf q_3$ lies in the cap of the Debye sphere beyond the plane that bisects $-\mathbf G$.

**Student:** That plane is a face of the Brillouin zone! You are using modes outside the zone.

**Lecturer:** Yes, and that belongs to the Debye premise: the sphere replaces the zone and has the same volume. Since $b>1$, the sphere reaches past the plane. If you kept $\omega=vq$ but cut the modes at the zone, the allowed $\mathbf q_3$ would shrink to the faces, which have no volume. The power of $T$ that follows is therefore a property of the Debye sphere.

At radius $k$ the cap has area $2\pi k(k-G/2)$. Let $\lambda=k_BT/(\hbar v)$. If $\lambda\ll q_D-G/2$, the exponential confines $k$ to values near $G/2$, and the upper limit can go to infinity:

$$R\simeq\frac{2\pi^2A}{15v}\left(\frac G2\right)^6\int_{G/2}^\infty\left(k-\frac G2\right)e^{-k/\lambda}dk=\frac{2\pi^2A}{15v}\left(\frac G2\right)^6\lambda^2e^{-\theta/bT}.$$

**Student:** So $R\propto T^2e^{-\theta/bT}$. For $T\ll\theta$ the Debye heat capacity is $C=(12\pi^4/5)\,nk_B(T/\theta)^3$. Then $C^2T^2\propto T^8$, and dividing by $R$ leaves

$$\boxed{\kappa=B\,T^6e^{\theta/bT},\qquad b=\frac{2q_D}{G}}$$

with $B$ independent of $T$.

**Lecturer:** Right. The power works against the rise on cooling, and the exponential drives it.

## Part (c): cooling by one step

**Student:** I don't know $A$, so I can't get $\kappa$ itself. But $B$ cancels in a ratio. With $T_1$ = 5 K and $T_2$ = 6 K,

$$\frac{\kappa(T_1)}{\kappa(T_2)}=\left(\frac{T_1}{T_2}\right)^6\exp\left[\frac\theta b\left(\frac1{T_1}-\frac1{T_2}\right)\right].$$

The power gives 0.335. For fcc the exponent is 482 K times 0.0333 $\mathrm{K^{-1}}$, or 16.1. The ratio is 3.21 × 10⁶. For bcc the exponent is 16.5 and the ratio is 5.10 × 10⁶. Can that be right for such a small step in temperature?

**Lecturer:** The threshold is many times $k_BT$, so a small change of $T$ changes the exponent by a large amount. Remember the premise that nothing else removes crystal momentum.

**Student:** I still distrust the leading term. You froze every smooth factor at $k=G/2$.

**Lecturer:** Then unfreeze them. Write $k=(G/2)(1+\varepsilon)$. At fixed $k$, $K$ runs from $G-k$ to $k$, and the angular integral over the cap can be done in closed form. The leading $R$ gets multiplied by

$$S(N)=N^2\int_0^{b-1}\varepsilon(1+\varepsilon)^2\left(1+5\varepsilon+10\varepsilon^2+5\varepsilon^3+\varepsilon^4\right)e^{-N\varepsilon}d\varepsilon .$$

This keeps the finite radius of the sphere, with the occupation denominators still set to 1. For fcc, $S$ is 1.159 at 5 K and 1.195 at 6 K. Since $\kappa\propto1/R$, the ratio of conductivities is multiplied by $S(N_2)/S(N_1)$, where $N_i=\theta/(bT_i)$.

**Student:** That makes it 3.31 × 10⁶ for fcc, a change of 3.0 percent. For bcc I get 5.24 × 10⁶, a change of 2.7 percent. The corrections largely cancel in the ratio.

## Part (d): reading the slope

**Student:** For the last part I'd say the plot is a straight line, so the slope gives $\theta/b$ directly.

**Lecturer:** Differentiate before you say that. From $\ln\kappa=\ln B+6\ln T+\theta/(bT)$,

$$\frac{d\ln\kappa}{d(1/T)}=\frac\theta b-6T .$$

**Student:** So the line bends. At 5 K the fcc slope is 482 K minus 30.0 K, which is 452 K. Dividing $\theta$ by that slope gives an apparent $b$ of 1.21 instead of 1.14.

**Lecturer:** And the remedy follows from the formula: plot $\ln(\kappa/T^6)$ against $1/T$. In the leading low-temperature form its slope is $\theta/b$, with no remainder.

## Answers

- (a) The threshold is $\hbar vG/2=k_B\theta/b$ with $b=2q_D/G$: 1.14 for fcc and 1.11 for bcc.
- (b) $\kappa=B\,T^6e^{\theta/bT}$, for a drifted phonon distribution, the stated rate law, and $k_BT\ll\hbar v(q_D-G/2)$.
- (c) In leading order $\kappa$ rises by a factor of 3.21 × 10⁶ for fcc and 5.10 × 10⁶ for bcc.
- (d) The uncorrected slope gives an apparent $b$ of 1.21 for fcc.